**PAW overlaps for Berry phases and Wannier functions in a model crystal**

The program computes \(M_{mn}(k,b)=\langle u_{mk}|u_{n,k+b}\rangle\) as a smooth overlap plus \(\sum_{aij}c_{mi}^{a*}e^{-ibX_a}q_{ij}^a(b)c_{nj}^a\). Here \(X_a\) is an atom's position, \(c\) are the projections of the smooth states, and \(q_{ij}(b)\) is the Fourier integral of the difference between true and smooth partial-wave products. It asserts that \(M\) and the Berry phase agree with a direct all-electron diagonalization, and that centres and spreads agree with Wannier functions integrated in real space. It also asserts the formula for the remainder left by an incomplete partial-wave set, and compares the three-dimensional multipole form of \(q_{ij}\) with volume quadrature. The largest error of \(M\) on the 32-point mesh is \(1.7\times10^{-8}\). Replacing \(q(b)\) by \(q(0)\) shifts the sum of centres by about 0.0021 bohr on all three meshes, and the program asserts that this shift is equal in magnitude and opposite in sign to the k-averaged augmentation dipole.

## Check in Python

```python
# PAW overlap between Bloch states at k and k+b:
#   M_mn = <s_m|exp(-ibx)|s_n'> + sum_aij c_mi^* exp(-ib X_a) q_ij(b) c_nj'
#   q_ij(b) = integral (phi_i phi_j - phit_i phit_j) exp(-ib(x - X_a))
# s: smooth Bloch state, c: its projections, phi/phit: true/smooth partial
# waves, X_a: atom position. Tested in a 1D crystal against all-electron
# states and real-space Wannier functions; the 3D multipole form of q(b) is
# tested against volume quadrature. Hartree atomic units throughout.
import numpy as np
from math import factorial
from scipy.linalg import eigh, svd
from scipy.integrate import solve_ivp
from scipy.interpolate import BPoly
from scipy.special import lpmv, spherical_jn
from sympy.physics.wigner import gaunt

# ---------------- model crystal ----------------
a = 5.0
atoms = np.array([1.3, 3.0])
depth = np.array([6.0, 5.0])
width, background, rc = 0.15, 0.5, 0.8
n, n_smooth, n_k = 241, 41, 32
h = a / n
x = h * np.arange(n)
G = 2 * np.pi / a * (np.arange(n) - n // 2)
G_smooth = 2 * np.pi / a * (np.arange(n_smooth) - n_smooth // 2)


def potential(y):
    v = background * np.sin(2 * np.pi * (y - atoms.mean()) / a)
    for X, d in zip(atoms, depth):
        for m in (-1, 0, 1):
            v = v - d * np.exp(-(y - X - m * a) ** 2 / (2 * width ** 2))
    return v


def hamiltonian(k):
    W = np.exp(1j * np.outer(x, k + G)) / np.sqrt(n)
    H = (W * ((k + G) ** 2 / 2)) @ W.conj().T + np.diag(potential(x))
    return (H + H.conj().T) / 2


ref = eigh(hamiltonian(np.pi / (2 * a)), eigvals_only=True)[:2]

# ---------------- partial waves and projectors ----------------


def partial_wave(X, energy, start, pts):
    """Solution of the Schroedinger equation in the sphere, and its partner."""
    def rhs(y, f):
        return [f[1], 2 * (potential(y) - energy) * f[0]]
    values = np.zeros(len(pts))
    edge = []
    for sign in (-1, 1):
        end = X + sign * rc
        sol = solve_ivp(rhs, (X, end), start, method="DOP853", rtol=1e-10,
                        atol=1e-12, max_step=0.05, dense_output=True).sol
        side = (pts - X) * sign >= 0
        values[side] = sol(pts[side])[0]
        f, df = sol(end)
        v = potential(end) - energy
        dv = (potential(end + 1e-4) - potential(end - 1e-4)) / 2e-4
        edge.append([f, df, 2 * v * f, 2 * dv * f + 2 * v * df])
    smooth = BPoly.from_derivatives([X - rc, X + rc], edge)(pts)
    return values, smooth


phi, phit, proj = [], [], []
for X in atoms:
    inside = np.abs(x - X) < rc
    true_w, smooth_w = np.zeros((4, n)), np.zeros((4, n))
    row = 0
    for energy in ref:
        for start in ([1.0, 0.0], [0.0, 1.0]):
            f, ft = partial_wave(X, energy, start, x[inside])
            true_w[row, inside], smooth_w[row, inside] = f, ft
            row += 1
    window = np.where(inside, (1 - ((x - X) / rc) ** 2) ** 2, 0.0)
    chi = window * smooth_w
    proj.append(np.linalg.solve(h * chi @ smooth_w.T, chi))
    phi.append(true_w)
    phit.append(smooth_w)
P = np.vstack(proj)
PHI, PHIT = np.vstack(phi), np.vstack(phit)
D = (PHI - PHIT).T


def augmentation(b_phase, b_shape):
    """exp(-i b_phase X_a) q_ij(b_shape), block diagonal in the atoms."""
    Q = np.zeros((8, 8), complex)
    for s, X in enumerate(atoms):
        e = np.exp(-1j * b_shape * (x - X))
        q = h * ((phi[s] * e) @ phi[s].T - (phit[s] * e) @ phit[s].T)
        Q[4*s:4*s+4, 4*s:4*s+4] = np.exp(-1j * b_phase * X) * q
    return Q


Q_norm = augmentation(0, 0)
dipole = np.zeros((8, 8))
for s, X in enumerate(atoms):
    y = x - X
    dipole[4*s:4*s+4, 4*s:4*s+4] = h * ((phi[s] * y) @ phi[s].T
                                       - (phit[s] * y) @ phit[s].T)

# ---------------- states on the k mesh ----------------
trial = np.exp(-(x[:, None] - atoms) ** 2 / (2 * 0.25 ** 2))


def gauge(psi):
    """Unitary that makes the states closest to the trial functions."""
    U, _, Vh = svd(h * psi.conj().T @ trial)
    return U @ Vh


ks = -np.pi / a + 2 * np.pi / (a * n_k) * np.arange(n_k)
raw, full, smo, cof, e_true, e_paw = [], [], [], [], [], []
for k in ks:
    H = hamiltonian(k)
    e, v = eigh(H, subset_by_index=[0, 2])
    psi = v[:, :2] / np.sqrt(h)
    raw.append(psi)
    full.append(psi @ gauge(psi))
    e_true.append(e)
    B = np.exp(1j * np.outer(x, k + G_smooth)) / np.sqrt(a)
    TB = B + D @ (h * P @ B)
    e, C = eigh(h * TB.conj().T @ H @ TB, h * TB.conj().T @ TB)
    e_paw.append(e[:2])
    s = B @ C[:, :2]
    c = h * P @ s
    w, R = np.linalg.eigh(h * s.conj().T @ s + c.conj().T @ Q_norm @ c)
    s = s @ (R / np.sqrt(w)) @ R.conj().T
    s = s @ gauge(s + D @ (h * P @ s))
    smo.append(s)
    cof.append(h * P @ s)
e_true, e_paw = np.array(e_true), np.array(e_paw)
gap = e_true[:, 2].min() - e_true[:, 1].max()
energy_error = np.abs(e_paw - e_true[:, :2]).max()
assert gap > 0.2
assert energy_error < 2e-3


def grid_overlap(left, right, b):
    return h * left.conj().T @ (np.exp(-1j * b * x)[:, None] * right)


def string(N):
    """All links of an N-point mesh: AE, raw AE, smooth, q(b), q(0) terms."""
    step, b = n_k // N, 2 * np.pi / (a * N)
    Qb, Q0 = augmentation(b, b), augmentation(b, 0)
    out = {key: [] for key in ("ae", "raw", "smooth", "aug", "aug0")}
    for i in range(0, n_k, step):
        j = (i + step) % n_k
        out["ae"].append(grid_overlap(full[i], full[j], b))
        out["raw"].append(grid_overlap(raw[i], raw[j], b))
        out["smooth"].append(grid_overlap(smo[i], smo[j], b))
        out["aug"].append(cof[i].conj().T @ Qb @ cof[j])
        out["aug0"].append(cof[i].conj().T @ Q0 @ cof[j])
    return b, {key: np.array(val) for key, val in out.items()}


def centre_sum(M):
    """Sum of Wannier centres from the Berry phase, in the range 0 to a."""
    phase = -np.angle(np.prod(np.linalg.det(M)
                              / np.abs(np.linalg.det(M))))
    return (a * phase / (2 * np.pi)) % a


def wrap(d):
    return (d + a / 2) % a - a / 2


# ---------------- Wannier functions integrated in real space -------------
cells = np.arange(-n_k // 2, n_k // 2)
bloch = np.array(full)
wan = np.einsum("mk,kxn->mxn", np.exp(1j * a * np.outer(cells, ks)),
                bloch) / n_k
position = (cells[:, None] * a + x)[:, :, None]
density = h * np.abs(wan) ** 2
assert np.allclose(density.sum(axis=(0, 1)), 1, atol=1e-8)
centre_direct = (position * density).sum(axis=(0, 1))
spread_direct = ((position ** 2 * density).sum(axis=(0, 1))
                 - centre_direct ** 2)

# ---------------- overlaps, Berry phase, centres, spreads ----------------
table = []
for N in (8, 16, 32):
    b, L = string(N)
    paw = L["smooth"] + L["aug"]
    ae_sum, paw_sum = centre_sum(L["raw"]), centre_sum(paw)
    table.append([N, ae_sum, paw_sum,
                  wrap(centre_sum(L["smooth"] + L["aug0"]) - paw_sum),
                  wrap(centre_sum(L["smooth"]) - paw_sum),
                  abs(wrap(ae_sum - centre_direct.sum()))])
    assert np.abs(paw - L["ae"]).max() < 1e-3
    assert abs(wrap(paw_sum - ae_sum)) < 1e-3
table = np.array(table)
overlap_error = np.abs(paw - L["ae"]).max()
assert table[1, 5] < 0.35 * table[0, 5] and table[2, 5] < 0.35 * table[1, 5]

diag = np.einsum("knn->kn", paw)
angle = np.angle(diag)
centre_paw = -angle.mean(axis=0) / b
spread_paw = ((1 - np.abs(diag) ** 2 + angle ** 2).mean(axis=0) / b ** 2
              - centre_paw ** 2)
assert np.abs(centre_paw - centre_direct).max() < 2e-3
assert np.abs(spread_paw / spread_direct - 1).max() < 0.01

# Shift caused by q(0) in place of q(b): stays on finer meshes, equals -dipole
lost = np.mean([np.trace(c.conj().T @ dipole @ c).real for c in cof])
assert abs(table[2, 3] + lost) < 0.03 * abs(lost)
assert abs(table[2, 3] - table[0, 3]) < 0.1 * abs(table[2, 3])
assert abs(table[2, 3]) > 5 * abs(wrap(table[2, 2] - table[2, 1]))

# Remainder of the one-centre formula, on rough random smooth-basis functions
rng = np.random.default_rng(1)
pair = []
for k in (ks[3], ks[4]):
    z = rng.normal(size=(n_smooth, 2)) + 1j * rng.normal(size=(n_smooth, 2))
    z /= np.linalg.norm(z, axis=0)
    f = np.exp(1j * np.outer(x, k + G_smooth)) @ z / np.sqrt(a)
    c = h * P @ f
    in_spheres = (np.abs(x[:, None] - atoms) < rc).any(axis=1)[:, None]
    pair.append((f, c, D @ c, in_spheres * f - PHIT.T @ c))
(f1, c1, D1, r1), (f2, c2, D2, r2) = pair
formula = grid_overlap(f1, f2, b) + c1.conj().T @ augmentation(b, b) @ c2
difference = grid_overlap(f1 + D1, f2 + D2, b) - formula
remainder = grid_overlap(r1, D2, b) + grid_overlap(D1, r2, b)
remainder_size = np.abs(remainder).max()
assert np.abs(difference - remainder).max() < 1e-9 * max(1, remainder_size)
assert remainder_size > 10 * overlap_error

# ---------------- three-dimensional q_ij(b) ----------------
R3, b3, theta_b, phi_b = 1.3, 0.9, 0.7, 0.4
zeta = (1.8, 1.2, 0.9)
t, wt = np.polynomial.legendre.leggauss(32)
r, wr = R3 * (t + 1) / 2, R3 * wt / 2


def Y(l, m, cos_t, az):
    if m < 0:
        return (-1) ** m * np.conj(Y(l, -m, cos_t, az))
    norm = np.sqrt((2*l + 1) / (4*np.pi) * factorial(l-m) / factorial(l+m))
    return norm * lpmv(m, l, cos_t) * np.exp(1j * m * az)


def radial_pair(l):
    edge = np.exp(-zeta[l] * R3)
    c2 = -zeta[l] * edge / (2 * R3)
    return (r ** l * np.exp(-zeta[l] * r),
            r ** l * (edge + c2 * (r ** 2 - R3 ** 2)))


def radial_difference(l1, l2):
    f1, g1 = radial_pair(l1)
    f2, g2 = radial_pair(l2)
    return f1 * f2 - g1 * g2


def q_volume(l1, m1, l2, m2):
    az = 2 * np.pi * np.arange(32) / 32
    rr, ct, pp = np.meshgrid(r, t, az, indexing="ij")
    st = np.sqrt(1 - ct ** 2)
    dot = b3 * rr * (np.sin(theta_b) * st * np.cos(pp - phi_b)
                     + np.cos(theta_b) * ct)
    ang = np.conj(Y(l1, m1, ct, pp)) * Y(l2, m2, ct, pp) * np.exp(-1j * dot)
    return np.einsum("r,t,rtp->", wr * r ** 2 * radial_difference(l1, l2),
                     wt, ang) * 2 * np.pi / 32


def q_multipole(l1, m1, l2, m2):
    total, M = 0, m1 - m2
    for L in range(abs(l1 - l2), l1 + l2 + 1):
        if abs(M) <= L:
            ang = (-1) ** m1 * float(gaunt(l1, L, l2, -m1, M, m2))
            rad = np.sum(wr * r ** 2 * radial_difference(l1, l2)
                         * spherical_jn(L, b3 * r))
            total += (4 * np.pi * (-1j) ** L * ang * rad
                      * np.conj(Y(L, M, np.cos(theta_b), phi_b)))
    return total


cases = [(0, 0, 0, 0), (0, 0, 1, 0), (1, 1, 1, -1), (1, 0, 2, 1),
         (2, -1, 2, 1)]
for case in cases:
    assert abs(q_volume(*case) - q_multipole(*case)) < 1e-10
q_sp = -1j * np.sqrt(3) * np.cos(theta_b) * np.sum(
    wr * r ** 2 * radial_difference(0, 1) * spherical_jn(1, b3 * r))
assert abs(q_sp - q_volume(0, 0, 1, 0)) < 1e-10

# ---------------- output ----------------


def show(z):
    return f"{z.real:+.6f} {z.imag:+.6f}i"


polarization = 2 * (atoms.sum() - centre_paw.sum()) / a
P_berry = 2 * wrap(atoms.sum() - table[2, 2]) / a
assert abs(polarization - P_berry) < 2e-3
print(f"cell length {a} bohr; atoms A, B at {atoms[0]}, {atoms[1]} bohr")
print(f"well depths {depth[0]}, {depth[1]} Ha; Gaussian width {width} bohr")
print(f"background amplitude {background} Ha; sphere radius {rc} bohr")
print(f"grid points {n}; smooth plane waves {n_smooth}; k points {n_k}")
print(f"reference energies {ref[0]:.4f}, {ref[1]:.4f} Ha")
for m in range(3):
    print(f"band {m+1}: {e_true[:, m].min():.4f} to "
          f"{e_true[:, m].max():.4f} Ha")
print(f"gap above band 2: {gap:.4f} Ha")
print(f"largest PAW band-energy error: {energy_error:.1e} Ha")
print(f"b for 32 k points: {b:.6f} 1/bohr")
print("first link, k = -pi/a, Wannier gauge (A=1, B=2), dimensionless:")
for i, j in ((0, 0), (0, 1), (1, 1)):
    print(f" M{i+1}{j+1} smooth       {show(L['smooth'][0, i, j])}")
    print(f" M{i+1}{j+1} augmentation {show(L['aug'][0, i, j])}")
    print(f" M{i+1}{j+1} PAW total    {show(paw[0, i, j])}")
    print(f" M{i+1}{j+1} all-electron {show(L['ae'][0, i, j])}")
print(f"largest error of M, all 32 links: {overlap_error:.1e}")
print("sum of centres from Berry phase, modulo a (bohr):")
for row in table:
    print(f" N={int(row[0]):2d} all-electron {row[1]:.6f}  PAW {row[2]:.6f}")
print("shift of that sum by a faulty augmentation (bohr):")
for row in table:
    print(f" N={int(row[0]):2d} q(0) for q(b) {row[3]:+.6f}  "
          f"no augmentation {row[4]:+.6f}")
print(f"k-averaged augmentation dipole: {lost:+.6f} bohr")
print(f"sum of centres, real-space integral: {centre_direct.sum():.6f} bohr")
print("mesh error of all-electron sum, N=8,16,32 (bohr): "
      + ", ".join(f"{v:.2e}" for v in table[:, 5]))
for i, name in enumerate("AB"):
    print(f"Wannier {name} centre: from M {centre_paw[i]:.5f}, "
          f"real space {centre_direct[i]:.5f} bohr")
    print(f"Wannier {name} spread: from M {spread_paw[i]:.5f}, "
          f"real space {spread_direct[i]:.5f} bohr^2")
print(f"polarization, ion charges +2 and +2: {P_berry:+.5f} e (modulo 2 e)")
print(f"remainder for rough random functions: {remainder_size:.3f}")
print(f"3D test: |b| = {b3} 1/bohr, polar angle {theta_b} rad, "
      f"radius {R3} bohr")
print(f"3D q(s,p_z): multipole {show(q_multipole(0, 0, 1, 0))}")
print(f"3D q(s,p_z): volume    {show(q_volume(0, 0, 1, 0))}")
print("PASS")
```

It prints:

```
cell length 5.0 bohr; atoms A, B at 1.3, 3.0 bohr
well depths 6.0, 5.0 Ha; Gaussian width 0.15 bohr
background amplitude 0.5 Ha; sphere radius 0.8 bohr
grid points 241; smooth plane waves 41; k points 32
reference energies -1.9071, -0.6779 Ha
band 1: -1.9085 to -1.9057 Ha
band 2: -0.6950 to -0.6598 Ha
band 3: 0.5231 to 0.7274 Ha
gap above band 2: 1.1828 Ha
largest PAW band-energy error: 2.4e-08 Ha
b for 32 k points: 0.039270 1/bohr
first link, k = -pi/a, Wannier gauge (A=1, B=2), dimensionless:
 M11 smooth       +0.718873 -0.035174i
 M11 augmentation +0.279811 -0.014242i
 M11 PAW total    +0.998684 -0.049416i
 M11 all-electron +0.998684 -0.049416i
 M12 smooth       +0.006897 -0.000844i
 M12 augmentation -0.006910 -0.000177i
 M12 PAW total    -0.000013 -0.001021i
 M12 all-electron -0.000013 -0.001021i
 M22 smooth       +0.786065 -0.093054i
 M22 augmentation +0.206894 -0.024443i
 M22 PAW total    +0.992959 -0.117497i
 M22 all-electron +0.992959 -0.117497i
largest error of M, all 32 links: 1.7e-08
sum of centres from Berry phase, modulo a (bohr):
 N= 8 all-electron 4.263189  PAW 4.263189
 N=16 all-electron 4.263078  PAW 4.263078
 N=32 all-electron 4.263050  PAW 4.263050
shift of that sum by a faulty augmentation (bohr):
 N= 8 q(0) for q(b) +0.002090  no augmentation -0.013627
 N=16 q(0) for q(b) +0.002079  no augmentation -0.013623
 N=32 q(0) for q(b) +0.002076  no augmentation -0.013622
k-averaged augmentation dipole: -0.002075 bohr
sum of centres, real-space integral: 4.263040 bohr
mesh error of all-electron sum, N=8,16,32 (bohr): 1.49e-04, 3.76e-05, 9.41e-06
Wannier A centre: from M 1.25347, real space 1.25346 bohr
Wannier A spread: from M 0.15961, real space 0.15965 bohr^2
Wannier B centre: from M 3.00959, real space 3.00958 bohr
Wannier B spread: from M 0.28351, real space 0.28365 bohr^2
polarization, ion charges +2 and +2: +0.01478 e (modulo 2 e)
remainder for rough random functions: 0.001
3D test: |b| = 0.9 1/bohr, polar angle 0.7 rad, radius 1.3 bohr
3D q(s,p_z): multipole +0.000000 -0.003627i
3D q(s,p_z): volume    +0.000000 -0.003627i
PASS
```
